# Douglas-Kroll-Hess 1s energies of hydrogen-like ions through fourth order

## Problem

A hydrogen-like ion has one electron and a fixed point nucleus of charge $Z$. The Douglas-Kroll-Hess method, truncated after order $n$ in the nuclear potential (DKH$n$), replaces the Dirac Hamiltonian by an operator for positive-energy states alone. Hartree atomic units are used, energies are measured from the rest energy $c^2$, and $c=137.036$. Nuclear size, recoil and quantum electrodynamic corrections are left out.

1. Find the Dirac energy of the 1s level.
2. Write the Dirac problem for $s_{1/2}$ states as a finite matrix, and derive the DKH terms through fourth order.
3. Compute the DKH1 to DKH4 energies for $Z=20$, 50 and 80, and tabulate their errors against the Dirac level. What pattern do signs and sizes follow?

## Hints

**Hint 1.** For a radial function $F(r)$, $\sigma\cdot p\,F=-i\sigma_rF'$ and $\sigma\cdot p\,(\sigma_rF)=-i(F'+2F/r)$, where $\sigma_r=\sigma\cdot\hat r$. Try a power times an exponential.

**Hint 2.** Measure lengths in units of $1/Z$. The charge then enters only through $k=c/Z$.

**Hint 3.** Diagonalize $p^2$ in the basis. The free Dirac problem splits into $2\times2$ blocks.

**Hint 4.** Call an operator even if it keeps upper and lower components apart, and odd if it exchanges them. A product of two odd operators is even. Remove odd terms one order at a time.

## Solution

### 1. The Dirac level

Write the upper component as $g(r)$ and the lower one as $-i\sigma_rh(r)$, each multiplying a constant spinor. With $V=-Z/r$, the equations of Hint 1 give

$$c\,g'=\left(\varepsilon+2c^2+\frac Zr\right)h,\qquad c\left(h'+\frac{2h}{r}\right)=-\left(\varepsilon+\frac Zr\right)g .$$

Insert $g=r^{\gamma-1}e^{-\lambda r}$ and $h=qg$. The terms in $1/r$ and the constant terms must balance separately:

$$c(\gamma-1)=qZ,\quad cq(\gamma+1)=-Z,\quad -c\lambda=q(\varepsilon+2c^2),\quad cq\lambda=\varepsilon .$$

Multiplying the first two equations and dividing by $c^2q$ gives $\gamma^2-1=-Z^2/c^2$. The root that tends to the nonrelativistic 1s function is $\gamma=\sqrt{1-Z^2/c^2}$. The first two equations also give $q^2=(1-\gamma)/(1+\gamma)$, by division. Multiplying the third by $-q$ and using the fourth gives $\varepsilon=-q^2(\varepsilon+2c^2)$, so

$$E_D=-\frac{2c^2q^2}{1+q^2}=-c^2(1-\gamma)=c^2\left[\sqrt{1-Z^2/c^2}-1\right].$$

For $Z\ll c$ this tends to $-Z^2/2$. For $Z>c$ the root is complex and the point-nucleus formula fails. The factor $r^{\gamma-1}$ is weakly singular at the nucleus, so a basis needs very steep functions. At $Z=80$, $Z/c=0.58379$ and $\gamma=0.812$.

### 2. Scaling and the matrix problem

Put $r=\rho/Z$. Then $p=Zp_\rho$, and each part of the Hamiltonian contains a factor $Z^2$:

$$-\frac Zr=Z^2\left(-\frac1\rho\right),\quad c\,\sigma\cdot p=Z^2k\,\sigma\cdot p_\rho,\quad 2c^2=Z^2\,2k^2 .$$

From here on $p$ means $p_\rho$, $V=-1/\rho$, and energies are in units of $Z^2$ hartree. One basis serves all ions.

The lower components require the operator $\sigma\cdot p\,V\,\sigma\cdot p$. From $(\sigma\cdot a)(\sigma\cdot b)=a\cdot b+i\sigma\cdot(a\times b)$,

$$\sigma\cdot p\,V\,\sigma\cdot p\,g=-\nabla\cdot(V\nabla g)-i\sigma\cdot(\nabla V\times\nabla g).$$

For radial $g$ the two gradients are parallel and the last term vanishes. Thus the 1s problem needs no spin-free approximation. Integration by parts leaves the matrix element $\int f'Vg'\rho^2d\rho$, for functions normalized over angles.

For Gaussians $e^{-a\rho^2}$ and $e^{-b\rho^2}$, with $s=a+b$, the radial integrals are

$$\langle1\rangle=\frac{\sqrt\pi}{4s^{3/2}},\quad \langle p^2\rangle=\frac{3\sqrt\pi\,ab}{2s^{5/2}},\quad \langle V\rangle=-\frac1{2s},\quad \langle\sigma\cdot pV\sigma\cdot p\rangle=-\frac{2ab}{s^2}.$$

The second and fourth contain the factor $4ab\rho^2$ from the two derivatives.

Let $\chi_i$ be orthonormal eigenfunctions of the matrix of $p^2$, with eigenvalues $p_i^2$. Choose lower functions $\varphi_i=\sigma\cdot p\,\chi_i/p_i$. They are orthonormal, because $\langle\varphi_i|\varphi_j\rangle=\langle\chi_i|p^2|\chi_j\rangle/(p_ip_j)=\delta_{ij}$. Likewise $\langle\chi_i|k\sigma\cdot p|\varphi_j\rangle=kp_i\delta_{ij}$. The Dirac matrix is therefore

$$H=\begin{pmatrix}v&kp\\kp&\tilde v-2k^2\end{pmatrix},\qquad \tilde v_{ij}=\frac{\langle\chi_i|\sigma\cdot pV\sigma\cdot p|\chi_j\rangle}{p_ip_j},$$

where $v$ is the matrix of $V$ and $p$ is diagonal.

### 3. The free-particle rotation

Without the potential, each $p_i$ gives a $2\times2$ block. Its eigenvalues obey $x^2+2k^2x-k^2p^2=0$, so $x=-k^2\pm e$ with $e=\sqrt{k^2p^2+k^4}$. The upper eigenvector $(A,B)$ has

$$\frac BA=\frac{e-k^2}{kp}=\frac{kp}{e+k^2},$$

since $(e-k^2)(e+k^2)=k^2p^2$. Normalization requires $A^2[1+(e-k^2)/(e+k^2)]=1$, hence

$$A=\sqrt{\frac{e+k^2}{2e}},\qquad B=\frac{kp}{\sqrt{2e(e+k^2)}} .$$

Rotate with $R=\begin{pmatrix}A&B\\-B&A\end{pmatrix}$. The free part becomes $H_0=\mathrm{diag}(e-k^2,-e-k^2)$. The potential becomes $\mathcal E_1+\mathcal O_1$, with blocks

$$\mathcal E_1^+=AvA+B\tilde vB,\quad \mathcal E_1^-=BvB+A\tilde vA,\quad o=-AvB+B\tilde vA .$$

Here $+$ and $-$ mark the upper and lower diagonal blocks, and $o$ is the upper-right block of $\mathcal O_1$. DKH1 keeps $e-k^2+\mathcal E_1^+$.

### 4. The even terms through fourth order

Take $U_1=e^{W_1}$, where $W_1$ is odd, first order in the potential and antihermitian, with upper-right block $w$ and lower-left block $-w^T$. Then

$$U_1HU_1^{-1}=H+[W_1,H]+\tfrac12[W_1,[W_1,H]]+\dots$$

The first-order odd term disappears if $[W_1,H_0]=-\mathcal O_1$. The upper-right block of the commutator is

$$w_{ij}(-e_j-k^2)-(e_i-k^2)w_{ij}=-(e_i+e_j)w_{ij},\qquad\text{so}\qquad w_{ij}=\frac{o_{ij}}{e_i+e_j}.$$

The denominator cannot vanish, because it is the distance between the two branches.

Let $D$ denote the operation $D X=[W_1,X]$. The terms of order $n\ge2$ are

$$\frac{D^nH_0}{n!}+\frac{D^{n-1}(\mathcal E_1+\mathcal O_1)}{(n-1)!}
=\frac{D^{n-1}\mathcal E_1}{(n-1)!}+\frac{n-1}{n!}D^{n-1}\mathcal O_1,$$

because $D^nH_0=-D^{n-1}\mathcal O_1$ and $1/(n-1)!-1/n!=(n-1)/n!$. Sorting by parity gives

$$\mathcal E_2=\tfrac12[W_1,\mathcal O_1],\quad \mathcal O_2=[W_1,\mathcal E_1],\quad \mathcal E_3=\tfrac12[W_1,[W_1,\mathcal E_1]],$$

and an even fourth-order term $\tfrac18[W_1,[W_1,[W_1,\mathcal O_1]]]$.

Next remove $\mathcal O_2$ with $e^{W_2}$, where $[W_2,H_0]=-\mathcal O_2$ fixes $W_2$ through the same denominators. At fourth order its even contribution is $[W_2,\mathcal O_2]+\tfrac12[W_2,[W_2,H_0]]=\tfrac12[W_2,\mathcal O_2]$. Therefore

$$\mathcal E_4=\tfrac18[W_1,[W_1,[W_1,\mathcal O_1]]]+\tfrac12[W_2,\mathcal O_2].$$

The term $[W_2,\mathcal E_1]$ is odd and third order, so $\mathcal E_3$ is unchanged. Removing third- and fourth-order odd terms later cannot alter these results: through fourth order, $[W_3,H_0]$, $[W_3,\mathcal E_1]$ and $[W_4,H_0]$ are all odd. The DKH$n$ level is the lowest eigenvalue of $e-k^2+\mathcal E_1^++\dots+\mathcal E_n^+$, times $Z^2$.

### 5. What the terms say about signs

The upper block of $\mathcal E_2$ is $\tfrac12(wo^T+ow^T)$. Its diagonal elements are

$$(\mathcal E_2^+)_{ii}=\sum_l\frac{o_{il}^2}{e_i+e_l}\ge0 .$$

This is level repulsion: coupling to negative-energy states pushes positive-energy states up. DKH1 leaves this coupling out, which favours a level that is too low. Nonnegative diagonal elements do not, however, make $\mathcal E_2^+$ positive in every state. The sign of the DKH1 error follows from a different argument. For $N$ basis functions the DKH1 matrix is the upper $N\times N$ principal block of the rotated $2N\times2N$ Dirac matrix. By eigenvalue interlacing its $i$-th eigenvalue cannot exceed eigenvalue $N+i$ of the full matrix, which is the $i$-th positive-branch level when $N$ levels lie on the negative branch. DKH1 therefore never lies above the same-basis Dirac level.

For the third order, expand the double commutator:

$$\mathcal E_3^+=w\mathcal E_1^-w^T-\tfrac12\left(ww^T\mathcal E_1^++\mathcal E_1^+ww^T\right).$$

The first part cannot be positive, since the potential is attractive in the lower block too. The second part has no fixed sign in general. The algebra thus does not fix the sign of the third-order term, and the energies have to be computed.

### 6. Numerical results

The basis has 42 Gaussians with exponents $0.02\times2^j$, $j=0,\dots,41$, in scaled units. The steepest is $4.4\times10^{10}$. The eigenbasis of $p^2$ was found in 40-digit arithmetic, because the eigenvalues of $p^2$ span about thirteen decades, and in double precision the accuracy of the smallest can depend on the order in which the basis functions are listed. The Dirac and DKH matrices were then diagonalized in double precision.

Energies in hartree are:

| Level | $Z=20$ | $Z=50$ | $Z=80$ |
|---|---:|---:|---:|
| DKH1 | −201.34150 | −1311.3107 | −3686.449 |
| DKH2 | −201.07254 | −1293.9714 | −3523.325 |
| DKH3 | −201.07666 | −1294.6780 | −3533.120 |
| DKH4 | −201.07651 | −1294.6120 | −3531.709 |
| Dirac | −201.07652 | −1294.6261 | −3532.192 |

The last row uses the closed formula. The Dirac matrix in the same basis lies above it by $1.0\times10^{-6}$, $5.4\times10^{-6}$ and $1.0\times10^{-5}$ hartree, in order of $Z$. The errors below are DKH$n$ minus this same-basis Dirac level. At $Z=20$ this cancels nearly all of the basis error. At $Z=80$ the cancellation is less complete, and a large part of the DKH1 basis error remains, but it is too small to affect the digits shown. The errors are in hartree:

| Order | $Z=20$ | $Z=50$ | $Z=80$ |
|---|---:|---:|---:|
| 1 | $-0.2650$ | $-16.68$ | $-154.3$ |
| 2 | $+3.984\times10^{-3}$ | $+0.6548$ | $+8.867$ |
| 3 | $-1.385\times10^{-4}$ | $-0.05186$ | $-0.9275$ |
| 4 | $+1.36\times10^{-5}$ | $+0.01410$ | $+0.4835$ |

For instance, the last entry at $Z=80$ is $-3531.7086+3532.1921=0.4835$; the basis defect does not affect these digits. At $Z=20$ it matters more: measured from the closed formula, the DKH4 error would be larger by $1.0\times10^{-6}$, about 7%. With a second basis of 38 Gaussians, exponent ratio 2.1 and the same smallest exponent, no tabulated error changes by more than about $5\times10^{-7}$ of itself.

In electronvolts, the DKH2 errors are 0.108, 17.8 and 241, and the DKH4 errors are 0.00037, 0.384 and 13.2, for $Z=20$, 50 and 80.

### 7. Reading the table

For all three ions the error alternates: odd orders lie below the Dirac level and even orders above it. Its size falls at every step. Apart from the first-order sign, which section 5 proves, this is a finding for these charges and orders, not a theorem about the series.

The expectation values of $\mathcal E_2$, $\mathcal E_3$ and $\mathcal E_4$ in the DKH4 state show the alternation directly. At $Z=80$ they are $+153.7$, $-9.815$ and $+1.409$ hartree. They are not the steps between successive levels, since the state changes with the Hamiltonian. The variational principle sets bounds on these steps. For instance, the DKH4 state is a trial state for DKH3, so

$$E_{\rm DKH3}\le E_{\rm DKH4}-\langle\mathcal E_4\rangle .$$

The step from DKH3 to DKH4 is $3533.120-3531.709=1.411$ hartree, slightly more than 1.409, as this inequality demands.

The improvement weakens with charge. Going from DKH3 to DKH4 multiplies the size of the error by 0.098 at $Z=20$, by 0.27 at $Z=50$ and by 0.52 at $Z=80$. The step from DKH2 to DKH3 at $Z=80$ gives 0.105, so these factors are not constant along the series. Four orders do not justify a geometric extrapolation.

A power-counting estimate explains the rough dependence on $Z$. Near $\rho\sim1/k$, the momentum is of order $k$, the free energy of order $k^2$ and the potential of order $k$. A term of order $n$ has size $k^2(k/k^2)^n=k^{2-n}$ there. For small $Z/c$ the 1s density at the nucleus is nearly finite, so the probability of being in this region is of order $k^{-3}$. The contribution is $k^{-n-1}$ and, after restoring $Z^2$, the first omitted term gives

$$|\Delta E_{\rm DKHn}|\sim Z^2\left(\frac Zc\right)^{n+2}.$$

From $Z=20$ to 80 this predicts growth by $4^{n+4}$, or 1024 for DKH1 and 4096 for DKH2. The table gives about 582 and 2226. The estimate has the right trend but is too steep. It is a leading estimate for $Z/c\to0$, and the corrections to it are already large at $Z=20$. The DKH1 error divided by $Z^2(Z/c)^3$ has size 0.21, 0.14 and 0.12 at $Z=20$, 50 and 80, against 0.39 at $Z=1.25$. The local power of $Z$ for DKH1 is 4.52 from 20 to 50 and 4.73 from 50 to 80. Between $Z=1.25$ and 2.5 the local powers for DKH1 to DKH4 are 4.90, 5.96, 6.96 and 7.96, close to the predicted 5, 6, 7 and 8.

The relativistic lowering gives another scale. At $Z=80$ it is $3532.2-3200=332.2$ hartree. DKH2 misses it by 2.7%, and DKH4 by 0.15%. At $Z=20$ the lowering is 1.0765 hartree, and DKH2 misses it by 0.37%. A small fraction of the total energy can still be many electronvolts in a core level.

## Variation 1: another unitary transformation

**Question.** Replace $e^W$ by a unitary series $1+W+W^2/2+a_3W^3+\dots$. Does DKH4 change?

**Solution.** Unitarity restricts the logarithm of this series to odd powers of $W$. The transformation is therefore $\exp(W+\delta W^3+\dots)$, with $\delta=a_3-1/6$ and the next term of order $W^5$. Since $W$ and $W^3$ commute, apply $e^{W_1}$ first and $e^{\delta W_1^3}$ afterwards. After the first factor, $\mathcal O_1$ is gone. The second factor adds $\delta[W_1^3,H_0]$ at third order and $\delta[W_1^3,\mathcal E_1]$ at fourth order, both odd. Neither $\mathcal O_2$ nor an even term through fourth order changes. In the second step, $W_2^3$ is already sixth order. DKH4 is therefore unchanged.

At fifth order, the changed odd third-order term combines with $W_2$. The even change is

$$\delta\left([W_1^3,\mathcal O_2]+[W_2,[W_1^3,H_0]]\right)=\delta\,[[W_2,W_1^3],H_0],$$

by $\mathcal O_2=-[W_2,H_0]$ and the Jacobi identity. This is generally nonzero. In the eigenbasis of $H_0$ its diagonal elements vanish, so it does not shift a nondegenerate level at fifth order of perturbation theory.

Take $W+\sqrt{1+W^2}$, for which $a_3=0$, in a basis of four Gaussians with scaled exponents 0.3, 2, 15 and 100 at $Z=80$. In 40-digit arithmetic the largest change of an element of the upper even block is $10^{-44}$ at fourth order, which is rounding, and $9.5\times10^{-6}$ at fifth order, in units of $Z^2$ hartree.

## Variation 2: weakening the potential in a fixed basis

**Question.** Multiply the potential by $\lambda$ while keeping the basis and $k$ fixed. How does the DKH$n$ error vanish as $\lambda\to0$?

**Solution.** After the transformations with $W_1$ and $W_2$, the remaining odd terms start at $\lambda^3$. They affect levels through their square, hence from $\lambda^6$. Through $\lambda^5$, the levels follow from the even terms alone. If the kinetic levels are nondegenerate, truncation after order $n\le4$ gives

$$E_{{\rm DKH}n,i}-E_{D,i}=-\lambda^{n+1}(\mathcal E_{n+1}^+)_{ii}+O(\lambda^{n+2}).$$

For $n=1$ the leading term is negative or zero, by the sum in section 5.

In the four-function basis, the absolute errors were summed over all positive-branch levels at $\lambda=10^{-5}$ and at half that value. The base-2 logarithm of the ratio gives powers 2.0000, 3.0000, 4.0000 and 5.0000 for DKH1 to DKH4.

These are not the powers of $Z$ for real ions. In an ion the wave function contracts as $Z$ grows, and kinetic energy and potential change together. In this variation the kinetic levels stay fixed, so a small $\lambda$ is a weak perturbation of free motion in the basis, not a light ion.
